# Discrete Gaussian charge-state equilibrium from an exponential loss-to-capture ratio: a program that tests the result

```python
# RESULT UNDER TEST
# Ions exchange one electron at a time with a target. L_q is the cross section
# for loss (q -> q+1), C_q for capture (q -> q-1). If L_q/C_(q+1) = A exp(-k q),
# the equilibrium fractions are F_q = N exp(-k (q-mu)^2/2), a discrete Gaussian
# with variance parameter 1/k and centre mu = 1/2 + ln(A)/k.
# Cross sections are in 1e-16 cm2 and areal densities in 1e16 molecules/cm2,
# so that their product is a pure number. Example: P beam in an N2 stripper.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm


def exchange_matrix(loss, capture, double_loss=0.0, double_capture=0.0):
    """Matrix M of dF/dx = M F; double exchange is a fraction of single."""
    size = len(loss)
    matrix = np.zeros((size, size))
    for start in range(size):
        moves = ((1, loss[start]), (-1, capture[start]),
                 (2, double_loss * loss[start]),
                 (-2, double_capture * capture[start]))
        for step, rate in moves:
            end = start + step
            if 0 <= end < size:
                matrix[end, start] += rate
                matrix[start, start] -= rate
    return matrix


def stationary(matrix):
    """Normalized solution of M F = 0, with no use of the Gaussian law."""
    system = matrix.copy()
    system[-1] = 1.0
    right = np.zeros(len(matrix))
    right[-1] = 1.0
    return np.linalg.solve(system, right)


def gaussian(charges, slope, centre):
    weight = np.exp(-slope * (charges - centre) ** 2 / 2)
    return weight / weight.sum()


def moments(charges, fractions):
    mean = np.sum(charges * fractions)
    return mean, np.sum((charges - mean) ** 2 * fractions)


def lattice_moments(slope, centre):
    """Leading Poisson-summation result for mean and variance."""
    eps = np.exp(-2 * np.pi**2 / slope)
    mean = centre - 4 * np.pi * eps / slope * np.sin(2 * np.pi * centre)
    var = 1 / slope - (8 * np.pi**2 * eps / slope**2
                       * np.cos(2 * np.pi * centre))
    return mean, var


# ---- Example inputs (round model values) ----
q = np.arange(-1, 8)
loss_0, loss_decay = 10.0, 1.0
capture_0, capture_growth = 0.2, 0.8
energy_MeV, mass_number = 1.5, 31
pressure_mTorr, temperature_K, length_cm = 20.0, 300.0, 50.0

loss = loss_0 * np.exp(-loss_decay * q)
capture = capture_0 * np.exp(capture_growth * q)
k = loss_decay + capture_growth
A = loss_0 / capture_0 * np.exp(-capture_growth)
mu = 0.5 + np.log(A) / k
M = exchange_matrix(loss, capture)
F = stationary(M)
mean, variance = moments(q, F)

# ---- Equilibrium from the balance matrix against the Gaussian ----
gauss_error = np.max(np.abs(F - gaussian(q, k, mu)))
assert gauss_error < 1e-11
interior = slice(1, 7)
curvature = -np.log(F[2:8] * F[0:6] / F[interior] ** 2)
assert np.allclose(curvature, k, atol=1e-6)

# Only the link ratio matters: irregular losses, captures set by the ratio
rng = np.random.default_rng(4)
for slope in (0.5, 1.2, 2.5):
    for centre in (1.3, 3.0, 4.6):
        any_loss = rng.uniform(0.5, 5.0, len(q))
        prefactor = np.exp(slope * (centre - 0.5))
        any_capture = np.ones(len(q))
        any_capture[1:] = any_loss[:-1] / (prefactor * np.exp(-slope * q[:-1]))
        found = stationary(exchange_matrix(any_loss, any_capture))
        assert np.max(np.abs(found - gaussian(q, slope, centre))) < 1e-9

# ---- Mean and variance on the integers, by direct sums ----
wide = np.arange(-60, 61)
for slope in (1.8, 3.0, 4.0):
    eps = np.exp(-2 * np.pi**2 / slope)
    for centre in (0.0, 0.2, 0.25, 0.5):
        m_sum, v_sum = moments(wide, gaussian(wide, slope, centre))
        m_law, v_law = lattice_moments(slope, centre)
        # allowed error: the next order, eps squared
        assert abs(m_sum - m_law) < 1.2 * 4 * np.pi * eps**2 / slope + 1e-12
        assert abs(v_sum - v_law) < (1.2 * 16 * np.pi**2 * eps**2 / slope**2
                                     + 1e-12)
mean_law, variance_law = lattice_moments(k, mu)
# allowed error: the missing tail below charge -1
assert abs(mean - mean_law) < 1e-6 and abs(variance - variance_law) < 3e-6
peak_law = np.sqrt(k / (2 * np.pi)) * np.exp(-k * (2 - mu) ** 2 / 2)
assert abs(F[3] / peak_law - 1) < 1e-4

# ---- Approach to equilibrium ----
root = np.sqrt(F)
symmetric = M * root[None, :] / root[:, None]
assert np.allclose(symmetric, symmetric.T, atol=1e-5)
eigen = np.sort(np.linalg.eigvalsh((symmetric + symmetric.T) / 2))[::-1]
assert abs(eigen[0]) < 1e-5 and eigen[1] < -0.1
gap = -eigen[1]
entry = np.zeros(len(q))
entry[0] = 1.0


def beam(x):
    return expm(M * x) @ entry


h = 1e-4
numeric = (np.sum(beam(0.5 + h)**2 / F) - np.sum(beam(0.5 - h)**2 / F)) / (2*h)
g = beam(0.5) / F
identity = -2 * np.sum(loss[:-1] * F[:-1] * np.diff(g) ** 2)
assert abs(numeric / identity - 1) < 1e-4
late = np.linalg.norm(beam(7.0) - F) / np.linalg.norm(beam(6.0) - F)
assert abs(late / np.exp(-gap) - 1) < 1e-3

# ---- Scaling all losses moves the centre and keeps the width ----
m_scaled, v_scaled = moments(q, stationary(exchange_matrix(1.5*loss, capture)))
assert abs(m_scaled - mean - np.log(1.5) / k) < 5e-4
assert abs(v_scaled - variance) < 2e-3

# ---- Ratio taken at one and the same charge: F itself need not be Gaussian ----
quad_capture = 0.3 * (q + 2.0) ** 2
same_loss = np.exp(k * (2.2 - 0.5)) * np.exp(-k * q) * quad_capture
F_same = stationary(exchange_matrix(same_loss, quad_capture))
product = F_same * quad_capture
assert np.max(np.abs(product / product.sum() - gaussian(q, k, 2.2))) < 1e-9
same_curv = [-np.log(F_same[i+1] * F_same[i-1] / F_same[i]**2) for i in (2, 5)]
assert abs(same_curv[0] - k) > 0.05
assert abs(same_curv[0] - same_curv[1]) > 0.05

# ---- Gas cell and neglected effects ----
density = (pressure_mTorr * 1e-3 * const.torr
           / (const.k * temperature_K)) * 1e-6          # molecules/cm3
areal = density * length_cm / 1e16
speed = np.sqrt(2 * energy_MeV * 1e6 * const.e
                / (mass_number * const.atomic_mass))     # m/s
F_exit = beam(areal)
mean_exit, var_exit = moments(q, F_exit)

two_loss, two_capture = 0.2, 0.1
F_two = stationary(exchange_matrix(loss, capture, two_loss, two_capture))
mean_two, var_two = moments(q, F_two)
imbalance = F_two[4] * capture[4] / (F_two[3] * loss[3]) - 1
assert abs(imbalance) > 1e-3
assert abs(F[4] * capture[4] / (F[3] * loss[3]) - 1) < 1e-9

bend = 0.2
bent_loss = loss * np.exp(-0.5 * bend * k * (q + 0.5 - mu) ** 2)
mean_bent, var_bent = moments(q, stationary(exchange_matrix(bent_loss, capture)))

edge = 0.1
edge_loss = np.where(q >= 5, edge * loss, loss)
mean_edge, var_edge = moments(q, stationary(exchange_matrix(edge_loss, capture)))
q_fast = np.arange(-1, 12)
fast_loss = loss_0 * np.exp(-loss_decay * q_fast + k * (5.0 - mu))
fast_loss = np.where(q_fast >= 5, edge * fast_loss, fast_loss)
fast_capture = capture_0 * np.exp(capture_growth * q_fast)
mean_fast, var_fast = moments(
    q_fast, stationary(exchange_matrix(fast_loss, fast_capture)))
assert var_fast < 1 / k

stopping = 3e-13                                         # eV cm2 per molecule
energy_loss_keV = stopping * areal * 1e16 / 1e3
shift_energy = -mu * energy_loss_keV / (2 * energy_MeV * 1e3)

lifetime_ns = 1.0
sigma_mean = np.sum(F * (loss + capture))
rate = density * sigma_mean * 1e-16 * speed * 100        # per second
hit_excited = rate * lifetime_ns * 1e-9 / (1 + rate * lifetime_ns * 1e-9)
mean_exc, var_exc = moments(
    q, stationary(exchange_matrix((1 + hit_excited) * loss, capture)))

# ---- Output ----
print(f"loss at q=0: {loss_0:.1f}e-16 cm2, decay a = {loss_decay:.1f}")
print(f"capture prefactor c: {capture_0:.1f}e-16 cm2, "
      f"growth b = {capture_growth:.1f}")
print(f"k = {k:.2f}, A = {A:.3f}, centre mu = {mu:.4f}")
print(f"variance parameter 1/k = {1/k:.6f}, its root = {k**-0.5:.4f}")
print("q, loss and capture (1e-16 cm2), equilibrium fraction:")
for charge, lo, ca, fr in zip(q, loss, capture, F):
    print(f"  {charge:2d}  {lo:9.4f}  {ca:9.4f}  {fr:.4e}")
print("  (loss at q=7 and capture at q=-1 are not used in the matrix)")
print(f"largest |matrix - Gaussian| fraction = {gauss_error:.1e}")
print(f"F3*F1/F2^2 = {F[4]*F[2]/F[3]**2:.6f}, exp(-k) = {np.exp(-k):.6f}")
print(f"epsilon = exp(-2 pi^2/k) = {np.exp(-2*np.pi**2/k):.3e}")
print(f"mean: sum {mean:.6f}, lattice formula {mean_law:.6f}")
print(f"variance: sum {variance:.6f}, lattice formula {variance_law:.6f}")
v4 = moments(wide, gaussian(wide, 4.0, 0.0))[1]
print(f"k=4, mu=0: variance {v4:.5f}, formula "
      f"{lattice_moments(4.0, 0.0)[1]:.5f}, 1/k {1/4.0:.5f}")
print(f"losses x1.5: mean shift {m_scaled-mean:.4f}, "
      f"ln(1.5)/k {np.log(1.5)/k:.4f}")
print("same-charge ratio, quadratic capture, k from fractions:")
print(f"  at q=1: {same_curv[0]:.4f}, at q=4: {same_curv[1]:.4f}")
print(f"beam: {energy_MeV:.1f} MeV, mass {mass_number} u, "
      f"speed {speed/1e6:.3f}e6 m/s")
print(f"gas: {pressure_mTorr:.0f} mTorr, {temperature_K:.0f} K, "
      f"{length_cm:.0f} cm")
print(f"gas density {density:.3e} cm^-3, areal {areal:.3f}e16 cm^-2")
print(f"slowest relaxation {gap:.4f}e-16 cm2, "
      f"1/e thickness {1/gap:.4f}e16 cm^-2")
print(f"3+ fraction: exit {F_exit[4]:.4f}, equilibrium {F[4]:.4f}")
print("neglected effects: mean shift, variance")
print(f"  finite gas thickness: {mean_exit-mean:+.4f}, {var_exit:.4f}")
print(f"  two-electron loss {two_loss:.1f}, capture {two_capture:.1f} "
      f"of single: {mean_two-mean:+.4f}, {var_two:.4f}")
print(f"    link 2-3 capture/loss flow minus 1: {imbalance:+.4f}")
print(f"  k changing {100*bend:.0f}% per charge: "
      f"{mean_bent-mean:+.4f}, {var_bent:.4f}")
print(f"  loss x{edge:.1f} from q=5 up: {mean_edge-mean:+.1e}, {var_edge:.6f}")
print(f"  same edge, beam centred at 5: {mean_fast-5:+.4f}, {var_fast:.4f}")
print(f"  stopping {stopping:.0e} eV cm2: loss {energy_loss_keV:.2f} keV, "
      f"shift {shift_energy:+.4f}")
print(f"  mean exchange cross section {sigma_mean:.3f}e-16 cm2, "
      f"rate {rate:.2e} /s")
print(f"  struck within {lifetime_ns:.0f} ns lifetime: {hit_excited:.4f}")
print(f"    loss doubled for these (mean-rate estimate): {mean_exc-mean:+.4f}, {var_exc:.4f}")
print("no test failed")
```

Running it gives:

```
loss at q=0: 10.0e-16 cm2, decay a = 1.0
capture prefactor c: 0.2e-16 cm2, growth b = 0.8
k = 1.80, A = 22.466, centre mu = 2.2289
variance parameter 1/k = 0.555556, its root = 0.7454
q, loss and capture (1e-16 cm2), equilibrium fraction:
  -1    27.1828     0.0899  4.5026e-05
   0    10.0000     0.2000  6.1196e-03
   1     3.6788     0.4451  1.3749e-01
   2     1.3534     0.9906  5.1058e-01
   3     0.4979     2.2046  3.1343e-01
   4     0.1832     4.9065  3.1804e-02
   5     0.0674    10.9196  5.3345e-04
   6     0.0248    24.3021  1.4790e-06
   7     0.0091    54.0853  6.7785e-10
  (loss at q=7 and capture at q=-1 are not used in the matrix)
largest |matrix - Gaussian| fraction = 1.1e-16
F3*F1/F2^2 = 0.165299, exp(-k) = 0.165299
epsilon = exp(-2 pi^2/k) = 1.728e-05
mean: sum 2.228782, lattice formula 2.228782
variance: sum 0.555499, lattice formula 0.555500
k=4, mu=0: variance 0.21501, formula 0.21451, 1/k 0.25000
losses x1.5: mean shift 0.2253, ln(1.5)/k 0.2253
same-charge ratio, quadratic capture, k from fractions:
  at q=1: 1.5644, at q=4: 1.7437
beam: 1.5 MeV, mass 31 u, speed 3.056e6 m/s
gas: 20 mTorr, 300 K, 50 cm
gas density 6.438e+14 cm^-3, areal 3.219e16 cm^-2
slowest relaxation 2.4882e-16 cm2, 1/e thickness 0.4019e16 cm^-2
3+ fraction: exit 0.3132, equilibrium 0.3134
neglected effects: mean shift, variance
  finite gas thickness: -0.0005, 0.5554
  two-electron loss 0.2, capture 0.1 of single: +0.0938, 0.6728
    link 2-3 capture/loss flow minus 1: +0.1840
  k changing 20% per charge: -0.0486, 0.5684
  loss x0.1 from q=5 up: -5.0e-06, 0.555481
  same edge, beam centred at 5: -0.2853, 0.2984
  stopping 3e-13 eV cm2: loss 9.66 keV, shift -0.0072
  mean exchange cross section 2.842e-16 cm2, rate 5.59e+07 /s
  struck within 1 ns lifetime: 0.0530
    loss doubled for these (mean-rate estimate): +0.0287, 0.5556
no test failed
```
